# Appendix: Interfacial energy of a flat diffuse interface

## 1. Premises and conventions

A binary or pseudobinary solid solution is described by the composition $c$, the fraction of the second species on the sites where the two species mix. The derivation uses these premises.

1. Temperature is uniform and fixed. The volume per site does not depend on $c$, so the amount of the second species is proportional to the volume integral of $c$.
2. The interface is flat and $c$ varies along its normal $x$ alone. Elastic energy is left out of the model.
3. The free energy of a slab of area $A$ between $x=-L$ and $x=L$ is

$$
F[c]=A\int_{-L}^{L}\left[f_0(c)+\kappa\left(\frac{dc}{dx}\right)^2\right]dx ,\qquad \kappa>0. \tag{1}
$$

Here $f_0$ is the free energy per volume of uniform material, and $\kappa$ is a constant with the dimension of energy per length. The gradient term carries no factor $1/2$; this convention fixes the numerical factors below.

4. The function $f_0$ is smooth and has a common tangent at two compositions $c_\alpha<c_\beta$:

$$
f_0'(c_\alpha)=f_0'(c_\beta)=\mu ,\qquad f_0(c_\beta)-f_0(c_\alpha)=\mu\,(c_\beta-c_\alpha). \tag{2}
$$

The height of $f_0$ above this tangent is

$$
\Delta f(c)=f_0(c)-f_0(c_\alpha)-\mu\,(c-c_\alpha). \tag{3}
$$

It is positive at all admissible compositions other than $c_\alpha$ and $c_\beta$, and $f_0''$ is positive at these two points. Equations (2) and (3) give $\Delta f=\Delta f'=0$ at both $c_\alpha$ and $c_\beta$.

5. Phase $\alpha$ lies on the left and phase $\beta$ on the right: $c\to c_\alpha$ for $x\to-\infty$ and $c\to c_\beta$ for $x\to+\infty$.

## 2. Excess free energy

The interfacial energy $\sigma$ is the free energy per area in excess of that of two uniform phases which fill the same volume and contain the same amount of each species. In the slab, let these phases have thicknesses $\ell_\alpha$ and $\ell_\beta$. The two conditions are

$$
\ell_\alpha+\ell_\beta=2L,\qquad c_\alpha\ell_\alpha+c_\beta\ell_\beta=\int_{-L}^{L}c\,dx , \tag{4}
$$

with a mean composition between $c_\alpha$ and $c_\beta$, so that both thicknesses are positive.

Let $t(c)=f_0(c_\alpha)+\mu(c-c_\alpha)$ denote the tangent. It is linear in $c$ and equals $f_0$ at the two contact points. With (4) it follows that

$$
\int_{-L}^{L}t(c)\,dx=\ell_\alpha t(c_\alpha)+\ell_\beta t(c_\beta)=\ell_\alpha f_0(c_\alpha)+\ell_\beta f_0(c_\beta). \tag{5}
$$

The right-hand side is the free energy per area of the reference. Subtracting it from $F/A$ replaces $f_0$ by $f_0-t=\Delta f$. As $L\to\infty$ the excess becomes

$$
\sigma[c]=\int_{-\infty}^{\infty}\left[\Delta f(c)+\kappa\left(\frac{dc}{dx}\right)^2\right]dx . \tag{6}
$$

This is why $\Delta f$ is measured from the common tangent. The equilibrium interfacial energy is the minimum of (6).

## 3. Stationary profile and first integral

Let $c$ change by a small $\delta c(x)$ that vanishes outside a finite interval. The amount of each species is conserved, which a Lagrange multiplier $\lambda$ takes into account. After integration of the gradient term by parts, the condition of stationarity is

$$
\int_{-\infty}^{\infty}\left[\Delta f'(c)-2\kappa\frac{d^2c}{dx^2}-\lambda\right]\delta c\,dx=0 . \tag{7}
$$

The bracket must therefore vanish at each $x$. Far to the left, $c\to c_\alpha$ and the derivatives of $c$ tend to zero, while $\Delta f'(c_\alpha)=0$. Hence $\lambda=0$ and

$$
2\kappa\frac{d^2c}{dx^2}=\Delta f'(c). \tag{8}
$$

Multiplication by $dc/dx$ turns both sides into total derivatives:

$$
\frac{d}{dx}\left[\kappa\left(\frac{dc}{dx}\right)^2-\Delta f(c)\right]=0 . \tag{9}
$$

The bracket is constant, and it tends to zero far from the interface. The first integral is

$$
\kappa\left(\frac{dc}{dx}\right)^2=\Delta f(c). \tag{10}
$$

For the boundary conditions of premise 5 the positive root applies, $dc/dx=\sqrt{\Delta f/\kappa}$. Separation of variables gives the profile in implicit form,

$$
x-x_0=\int_{c_0}^{c}\sqrt{\frac{\kappa}{\Delta f(c')}}\,dc' , \tag{11}
$$

where $c_0$ is a composition between $c_\alpha$ and $c_\beta$ and $x_0$ is its position.

Near $c_\alpha$ the expansion of (3) begins with $\Delta f\simeq\tfrac12 f_0''(c_\alpha)(c-c_\alpha)^2$. The integral in (11) then diverges logarithmically as $c\to c_\alpha$, and the same holds at $c_\beta$. The profile thus extends over the whole $x$ axis. On the $\alpha$ side it approaches the bulk composition exponentially, with the decay length

$$
\lambda_\alpha=\sqrt{\frac{2\kappa}{f_0''(c_\alpha)}} . \tag{12}
$$

## 4. Minimum and interfacial energy

Stationarity does not by itself establish a minimum. Completing the square in (6) does:

$$
\Delta f+\kappa\left(\frac{dc}{dx}\right)^2=\left[\sqrt{\Delta f}-\sqrt{\kappa}\,\frac{dc}{dx}\right]^2+2\sqrt{\kappa\,\Delta f}\;\frac{dc}{dx}. \tag{13}
$$

By the chain rule the last term is the $x$ derivative of a function of $c$. Its integral depends on the end values of $c$ and not on the path between them. The squared bracket is nonnegative, so each piecewise smooth profile from $c_\alpha$ to $c_\beta$ obeys

$$
\sigma[c]\ \ge\ 2\int_{c_\alpha}^{c_\beta}\sqrt{\kappa\,\Delta f(c)}\;dc . \tag{14}
$$

Equality requires the squared bracket to vanish everywhere, which is (10) with the positive root. The profile (11) meets this requirement.

Conservation of the species does not raise this minimum. A shift of the profile by a distance $a$ towards $\beta$ leaves (6) unchanged and alters $\int c\,dx$ by $-a(c_\beta-c_\alpha)$. A suitable shift therefore matches a prescribed amount. The equilibrium interfacial energy is

$$
\boxed{\;\sigma=2\int_{c_\alpha}^{c_\beta}\sqrt{\kappa\,\Delta f(c)}\;dc\;} \tag{15}
$$

By (10) the two terms of (6) are equal at each point of the equilibrium profile. Each contributes $\sigma/2$.

## 5. Quartic double well

Define the scaled composition $p$ and the scaled gradient coefficient $K$ by

$$
p=\frac{c-c_\alpha}{c_\beta-c_\alpha},\qquad K=\kappa\,(c_\beta-c_\alpha)^2 , \tag{16}
$$

so that $\kappa(dc/dx)^2=K(dp/dx)^2$. As a model for the free energy take

$$
\Delta f=W\,p^2(1-p)^2,\qquad W>0. \tag{17}
$$

Its maximum between the two phases is $W/16$, at $p=1/2$. For $0\le p\le1$ the root is $\sqrt{\Delta f}=\sqrt{W}\,p(1-p)$. With $\sqrt{\kappa}\,dc=\sqrt{K}\,dp$, equation (15) becomes

$$
\sigma=2\sqrt{KW}\int_0^1p(1-p)\,dp=2\sqrt{KW}\left(\frac12-\frac13\right)=\frac{\sqrt{KW}}{3}. \tag{18}
$$

The first integral (10) reads

$$
\frac{dp}{dx}=\frac{p(1-p)}{\delta},\qquad \delta=\sqrt{\frac{K}{W}} . \tag{19}
$$

Since $1/[p(1-p)]=1/p+1/(1-p)$, integration with $p=1/2$ at $x=0$ gives $\ln[p/(1-p)]=x/\delta$. Solving for $p$,

$$
p(x)=\frac{1}{1+e^{-x/\delta}}=\frac12\left[1+\tanh\left(\frac{x}{2\delta}\right)\right]. \tag{20}
$$

The values $p=1/10$ and $p=9/10$ lie at $x=-\delta\ln 9$ and $x=+\delta\ln 9$. The distance between them is

$$
w=2\delta\ln 9 . \tag{21}
$$

The decay length (12) agrees with (20): at $p=0$ the second derivative of (17) with respect to $p$ is $2W$, so $f_0''(c_\alpha)=2W/(c_\beta-c_\alpha)^2$ and $\lambda_\alpha=\delta$.

## 6. Two trial profiles

The bound (14) can be checked on profiles that do not obey (10).

**Stretched profile.** Replace $p(x)$ by $p(x/s)$ with $s>0$. The integral of $\Delta f$ is multiplied by $s$ and that of the gradient term by $1/s$. Both start from $\sigma/2$, hence

$$
\sigma(s)=\frac{\sigma}{2}\left(s+\frac1s\right)=\sigma+\frac{\sigma\,(s-1)^2}{2s}\ \ge\ \sigma . \tag{22}
$$

The minimum is at $s=1$.

**Linear profile.** Let $p$ rise linearly from 0 to 1 over a thickness $\ell$. Then $dx=\ell\,dp$, and the integral of $p^2(1-p)^2$ from 0 to 1 is $1/30$. The excess energy is

$$
\sigma_{\rm lin}(\ell)=\frac{W\ell}{30}+\frac{K}{\ell}. \tag{23}
$$

Its derivative vanishes at $\ell=\sqrt{30K/W}$, where

$$
\sigma_{\rm lin}=2\sqrt{\frac{KW}{30}}=\sqrt{\frac65}\;\sigma . \tag{24}
$$

Even the best linear profile therefore lies above the minimum, by the factor 1.095.

## 7. Numerical illustration: a model semiconductor alloy layer

Consider a model semiconductor alloy layer that has separated into two phases, with a flat interface parallel to the layer surface. The premises of Section 1 and the double well (17) define the model. The coexisting compositions are assumed to be $c_\alpha=$ 0.1 and $c_\beta=$ 0.9. The gradient coefficient is assumed to be $\kappa=$ 10⁻¹⁰ J/m and the well parameter $W=$ 10⁸ J/m³.

The free energy barrier between the phases is $W/16=$ 6.25 × 10⁶ J/m³. Equation (16) gives the scaled gradient coefficient

$K=\kappa(c_\beta-c_\alpha)^2=$ 6.40 × 10⁻¹¹ J/m.

From (19) the length scale of the profile is

$\delta=\sqrt{K/W}=$ 0.800 nm.

By (21) the composition rises from 0.18 to 0.82 over a distance $w=$ 3.52 nm. The interfacial energy follows from (18):

$\sigma=\sqrt{KW}/3=$ 0.0267 J/m².

The free energy above the common tangent and the gradient term each supply 0.0133 J/m² of it. The best linear profile, from (24), would give 0.0292 J/m². These values belong to the model with its assumed parameters.